# Nonparabolicity and the binding of a hydrogenic donor: verification in Python

```python
"""Donor binding change from conduction-band nonparabolicity.

Result under test: for E(1 + alpha E) = T = p^2/(2m) and a Coulomb donor with
hydrogenic binding R, the first-order energy shift is -alpha <T^2> = -5 alpha R^2.
Scaled units: energy R, length a (effective Bohr radius), so H = q^2 - 2/r.
x = alpha R is the dimensionless nonparabolicity.
Further checks: full single-band dispersion, and a symmetric two-band model
whose contact term opposes the kinetic shift.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize

# Inputs: round or rough typical silicon-like values
alpha = 0.5              # 1/eV
binding = 0.030          # eV
epsilon = 11.7
mass_t, mass_l = 0.19, 0.92
core_range = 5.0         # angstrom
core_binding = 0.045     # eV

hartree = const.physical_constants["Hartree energy in eV"][0]
bohr = const.physical_constants["Bohr radius"][0] * 1e10
k_boltzmann = const.k / const.e
mass = 2 * binding * epsilon**2 / hartree
radius = epsilon / mass * bohr
x0 = alpha * binding


def kane(q, x):
    """Kinetic energy in units R solving E + x E^2 = q^2."""
    return 2 * q**2 / (1 + np.sqrt(1 + 4 * x * q**2))


# Dispersion series, by symbolic algebra
t, al = sp.symbols("t alpha", positive=True)
root = (sp.sqrt(1 + 4 * al * t) - 1) / (2 * al)
series = sp.series(root, t, 0, 3).removeO()
assert sp.simplify(series - (t - al * t**2)) == 0

# Mean squared kinetic energy in position space, from derivatives of psi
r = sp.symbols("r", positive=True)
psi = sp.exp(-r) / sp.sqrt(sp.pi)
t_psi = -sp.diff(r * psi, r, 2) / r
t2_position = sp.integrate(sp.expand(4 * sp.pi * r**2 * t_psi**2), (r, 0, sp.oo))
assert sp.simplify(t2_position - 5) == 0
mean_v = sp.integrate(4 * sp.pi * r**2 * psi**2 * (-2 / r), (r, 0, sp.oo))
mean_v2 = sp.integrate(4 * sp.pi * psi**2 * 4, (r, 0, sp.oo))
assert mean_v == -2 and mean_v2 == 8

# Momentum density, checked against a direct sine transform
def density(q):
    return 32 / np.pi * q**2 / (1 + q**2)**4


for q_test in (0.5, 1.3, 3.0):
    amp = quad(lambda s: 2 * s * np.exp(-s) * np.sin(q_test * s), 0, 60,
               limit=300)[0] * np.sqrt(2 / np.pi)
    assert abs(amp**2 - density(q_test)) < 1e-8

log_q = np.linspace(np.log(1e-5), np.log(1e9), 12001)
q_grid = np.exp(log_q)
weight = density(q_grid) * q_grid * (log_q[1] - log_q[0])
t2_momentum = np.sum(weight * q_grid**4)
assert abs(np.sum(weight) - 1) < 1e-7
assert abs(t2_momentum - 5) < 1e-5


def mean_shift(x):
    """Unperturbed-state mean of the full dispersion minus the parabola."""
    return -x * np.sum(weight * kane(q_grid, x)**2)


# Half-integer power: difference from -5x formed without cancellation
x_small = 1e-6
e_small = kane(q_grid, x_small)
excess = x_small**2 * np.sum(weight * e_small**2 * (q_grid**2 + e_small))
coef_numeric = excess / x_small**1.5
coef_formula = 1024 / (15 * np.pi)
assert abs(coef_numeric / coef_formula - 1) < 0.01

# Share of <T^2> from energies outside the convergence range of the series
q_limit = np.sqrt(1 / (4 * x0))
tail_share = quad(lambda q: density(q) * q**4, q_limit, np.inf)[0] / t2_momentum


class GaussianBasis:
    """Radial functions r exp(-zeta r^2), normalized, for s states."""

    def __init__(self, ratio, count):
        z = 0.02 * ratio**np.arange(count)
        self.s = z[:, None] + z[None, :]
        zz = z[:, None] * z[None, :]
        large = np.sqrt(np.pi) / (4 * self.s**1.5)
        small = 4 * zz * 3 * np.sqrt(np.pi) / (8 * self.s**2.5)
        n_l, n_s = np.sqrt(np.diag(large)), np.sqrt(np.diag(small))
        self.norm = np.outer(n_l, n_l)
        self.overlap = large / self.norm
        self.coulomb = -1 / self.s / self.norm
        self.small_overlap = small / np.outer(n_s, n_s)
        self.small_coulomb = -4 * zz / self.s**2 / np.outer(n_s, n_s)
        self.coupling = small / np.outer(n_l, n_s)
        self.kinetic = small / self.norm
        u = np.linspace(np.log(1e-4), np.log(3e4), 1600)
        self.q = np.exp(u)
        self.wq = self.q * (u[1] - u[0])
        self.f = (np.sqrt(2) * self.q[None, :] / (4 * z[:, None]**1.5)
                  * np.exp(-self.q[None, :]**2 / (4 * z[:, None])) / n_l[:, None])

    def operator(self, values):
        return (self.f * (self.wq * values)) @ self.f.T

    def ground(self, x, depth=0.0, width=1.0):
        h = self.operator(kane(self.q, x)) + self.coulomb
        if depth:
            well = np.sqrt(np.pi) / (4 * (self.s + 1 / width**2)**1.5)
            h = h - depth * well / self.norm
        return eigh(h, self.overlap, eigvals_only=True)[0]

    def two_band(self, x):
        """Symmetric two-band ground state, gap 1/x, same band-edge mass."""
        c = self.coupling / np.sqrt(x)
        h = np.block([[self.coulomb, c],
                      [c.T, self.small_coulomb - self.small_overlap / x]])
        zero = np.zeros_like(c)
        s = np.block([[self.overlap, zero], [zero, self.small_overlap]])
        levels = eigh(h, s, eigvals_only=True)
        return levels[levels > -0.5 / x][0]


basis = GaussianBasis(2.3, 22)
assert np.max(np.abs(basis.operator(np.ones_like(basis.q)) - basis.overlap)) < 1e-8
kin_error = np.abs(basis.operator(basis.q**2) - basis.kinetic)
assert np.max(kin_error / (1 + np.abs(basis.kinetic))) < 1e-7
e_parabolic = basis.ground(0.0)
assert abs(e_parabolic + 1) < 1e-4

# Small-x limit of the diagonalized shift; leading error falls as sqrt(x)
slope = [(basis.ground(x) - e_parabolic) / x for x in (2e-4, 5e-5)]
slope_limit = 2 * slope[1] - slope[0]
assert abs(slope_limit + 5) < 0.25, slope_limit

# Example: full dispersion with relaxation of the state
shift_full = basis.ground(x0) - e_parabolic
other = GaussianBasis(2.6, 19)
shift_other = other.ground(x0) - other.ground(0.0)
assert abs(shift_full - shift_other) < 5e-4
shift_mean = mean_shift(x0)
assert shift_full < shift_mean < 0
ratio_full = shift_full / (-5 * x0)
assert 0.6 < ratio_full < 1.1, ratio_full

# Two-band control: closed energy and contact term against diagonalization
def two_band_formula(x):
    return -(1 - np.sqrt(1 - 4 * x)) / (2 * x)


e_two = basis.two_band(x0)
assert abs(e_two - two_band_formula(x0)) < 2e-4, e_two
contact = 0.5 * 8 * np.pi * float(psi.subs(r, 0)**2)
x_test = 1e-3
two_slope = (basis.two_band(x_test) - e_parabolic) / x_test
assert abs(two_slope - (contact - float(t2_position))) < 0.05, two_slope

# Anisotropic mass: ellipsoidal exponential, atomic units
nodes, gauss = np.polynomial.legendre.leggauss(60)
mu, w_mu = (nodes + 1) / 2, gauss / 2


def ellipsoid(m_t, m_l):
    def parts(p):
        a, b = np.exp(p)
        angular = (1 - mu**2) / (2 * m_t * a**2) + mu**2 / (2 * m_l * b**2)
        inverse_r = np.sum(w_mu / np.sqrt(a**2 * (1 - mu**2) + b**2 * mu**2))
        energy = np.sum(w_mu * angular) - inverse_r / epsilon
        return energy, t2_momentum * np.sum(w_mu * angular**2)

    fit = minimize(lambda p: parts(p)[0], np.log([40.0, 30.0]),
                   method="Nelder-Mead",
                   options={"xatol": 1e-8, "fatol": 1e-14, "maxiter": 2000})
    assert fit.success
    energy, square = parts(fit.x)
    return -energy * hartree, square * hartree**2


iso_binding, iso_square = ellipsoid(mass, mass)
assert abs(iso_binding / binding - 1) < 1e-5
assert abs(iso_square / (5 * binding**2) - 1) < 1e-3
aniso_binding, aniso_square = ellipsoid(mass_t, mass_l)

# Central-cell model: Gaussian well tuned to the deeper parabolic binding
width = core_range / radius
target = -core_binding / binding
depth = brentq(lambda d: basis.ground(0.0, d, width) - target, 0.0, 300.0)
e_core = basis.ground(0.0, depth, width)
assert abs(e_core - target) < 1e-6
core_shift = basis.ground(x0, depth, width) - e_core

shift_first = -alpha * float(t2_position) * binding**2
assert 0.0015 < -shift_first < 0.0025


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("nonparabolicity alpha", alpha, "1/eV", 2)
show("hydrogenic binding R", binding, "eV", 3)
show("dielectric constant", epsilon, "", 1)
show("implied isotropic mass", mass, "electron masses", 3)
show("effective Bohr radius", radius, "angstrom", 2)
show("effective Bohr radius, converted", radius / 10, "nm", 3)
show("alpha R", x0, "", 4)
show("mean V / R", float(mean_v), "", 1)
show("mean V^2 / R^2", float(mean_v2), "", 1)
show("mean T^2 / R^2, position", float(t2_position), "", 4)
show("mean T^2 / R^2, momentum", t2_momentum, "", 4)
show("mean T^2", float(t2_position) * binding**2, "eV^2", 6)
show("first-order energy shift", shift_first, "eV")
show("first-order binding increase", -1000 * shift_first, "meV", 2)
show("binding after first-order increase", binding - shift_first, "eV")
show("alpha times squared mean T", alpha * binding**2, "eV")
show("series limit 1/(4 alpha)", 1 / (4 * alpha), "eV", 2)
show("scaled momentum at series limit", q_limit, "", 3)
show("share of mean T^2 above series limit", tail_share, "", 3)
show("x^(3/2) coefficient, numerical", coef_numeric, "", 3)
show("x^(3/2) coefficient, formula", coef_formula, "", 3)
show("full dispersion, unrelaxed shift", shift_mean * binding, "eV")
show("full dispersion, relaxed shift", shift_full * binding, "eV")
show("relaxed binding increase", -1000 * shift_full * binding, "meV", 2)
show("relaxed shift / first-order shift", ratio_full, "", 3)
show("small-x limit of shift/(xR)", slope_limit, "", 3)
show("two-band contact term / (alpha R^2)", contact, "", 3)
show("two-band contact term", contact * x0 * binding, "eV")
show("two-band shift, diagonalized", (e_two + 1) * binding, "eV")
show("two-band shift, formula", (two_band_formula(x0) + 1) * binding, "eV")
show("two-band small-x slope at x=0.001", two_slope, "", 3)
show("transverse mass", mass_t, "electron masses", 2)
show("longitudinal mass", mass_l, "electron masses", 2)
show("anisotropic variational binding", aniso_binding, "eV")
show("anisotropic trial-state mean T^2 / binding^2", aniso_square / aniso_binding**2, "", 3)
show("anisotropic trial-state first-order shift", -alpha * aniso_square, "eV")
show("central-cell well range", core_range, "angstrom", 1)
show("central-cell well depth", depth * binding, "eV", 3)
show("central-cell parabolic binding", -e_core * binding, "eV")
show("central-cell full-dispersion shift", core_shift * binding, "eV")
show("binding loss for epsilon up 1 percent", binding * (1 - 1.01**-2), "eV")
for temperature in (77, 300):
    thermal = k_boltzmann * temperature
    show(f"thermal energy at {temperature} K", thermal, "eV")
    show(f"Boltzmann factor of first-order shift at {temperature} K",
         np.exp(-shift_first / thermal), "", 3)
print("finished without a failed check")
```

Output:

```
nonparabolicity alpha: 0.50 1/eV
hydrogenic binding R: 0.030 eV
dielectric constant: 11.7
implied isotropic mass: 0.302 electron masses
effective Bohr radius: 20.51 angstrom
effective Bohr radius, converted: 2.051 nm
alpha R: 0.0150
mean V / R: -2.0
mean V^2 / R^2: 8.0
mean T^2 / R^2, position: 5.0000
mean T^2 / R^2, momentum: 5.0000
mean T^2: 0.004500 eV^2
first-order energy shift: -0.00225 eV
first-order binding increase: 2.25 meV
binding after first-order increase: 0.03225 eV
alpha times squared mean T: 0.00045 eV
series limit 1/(4 alpha): 0.50 eV
scaled momentum at series limit: 4.082
share of mean T^2 above series limit: 0.462
x^(3/2) coefficient, numerical: 21.660
x^(3/2) coefficient, formula: 21.730
full dispersion, unrelaxed shift: -0.00140 eV
full dispersion, relaxed shift: -0.00203 eV
relaxed binding increase: 2.03 meV
relaxed shift / first-order shift: 0.902
small-x limit of shift/(xR): -4.987
two-band contact term / (alpha R^2): 4.000
two-band contact term: 0.00180 eV
two-band shift, diagonalized: -0.00046 eV
two-band shift, formula: -0.00046 eV
two-band small-x slope at x=0.001: -1.002
transverse mass: 0.19 electron masses
longitudinal mass: 0.92 electron masses
anisotropic variational binding: 0.02961 eV
anisotropic trial-state mean T^2 / binding^2: 5.080
anisotropic trial-state first-order shift: -0.00223 eV
central-cell well range: 5.0 angstrom
central-cell well depth: 0.528 eV
central-cell parabolic binding: 0.04500 eV
central-cell full-dispersion shift: -0.01943 eV
binding loss for epsilon up 1 percent: 0.00059 eV
thermal energy at 77 K: 0.00664 eV
Boltzmann factor of first-order shift at 77 K: 1.404
thermal energy at 300 K: 0.02585 eV
Boltzmann factor of first-order shift at 300 K: 1.091
finished without a failed check
```
